# Fixed-cell and zero-stress migration barriers from elastic dipole tensors: a numerical check

```python
"""Fixed-cell versus zero-stress migration barriers.

Result under test, for a defect in a periodic cell whose fixed shape and
volume V are those of the stress-free perfect host:
  barrier(fixed cell) - barrier(zero stress)
      = (Ps:S:Ps - Pm:S:Pm) / (2 V)   to leading order in 1/V.
Pm, Ps : elastic dipoles (-dE/dstrain) at the minimum and the saddle
S      : elastic compliance of the perfect host, inverse of the stiffness
         C taken with the atoms relaxed at each strain
Voigt order is xx, yy, zz, yz, xz, xy with engineering shear strains.
The test model is atomistic: a simple cubic lattice of springs with a
repulsive interstitial. Its units are the lattice constant a and k*a^2,
k being the nearest-neighbour spring constant.
"""
import numpy as np
import scipy.linalg as la
import scipy.sparse as sp
from scipy import constants

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
STRAIN_BASIS = np.zeros((6, 3, 3))
for v, (p, q) in enumerate(VOIGT):
    STRAIN_BASIS[v, p, q] += 0.5
    STRAIN_BASIS[v, q, p] += 0.5

SPRING_NEAR, SPRING_DIAGONAL = 1.0, 0.5
REPULSION, DECAY = 2.0, 0.12


class Supercell:
    """L^3 host atoms and one interstitial; variables are u and strain."""

    def __init__(self, L, repulsion=REPULSION):
        self.L, self.volume = L, float(L**3)
        self.n_host = L**3
        sites = np.array(list(np.ndindex(L, L, L)))

        def index(n):
            return (n % L) @ np.array([L * L, L, 1])

        first, second, vectors, spring, amplitude = [], [], [], [], []
        near = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
        diagonal = [(1, 1, 0), (1, -1, 0), (1, 0, 1),
                    (1, 0, -1), (0, 1, 1), (0, 1, -1)]
        for group, k in ((near, SPRING_NEAR), (diagonal, SPRING_DIAGONAL)):
            for w in group:
                first.append(index(sites))
                second.append(index(sites + np.array(w)))
                vectors.append(np.tile(np.array(w, float), (L**3, 1)))
                spring.append(np.full(L**3, k))
                amplitude.append(np.zeros(L**3))
        # One fixed list of partners, so both states share one landscape.
        face = np.array([0.5, 0.5, 0.0])
        points = np.array(list(np.ndindex(9, 9, 9))) - 4
        points = points[np.linalg.norm(points - face, axis=1) < 2.6]
        m = len(points)
        first.append(np.full(m, self.n_host))
        second.append(index(points))
        vectors.append(points - face)
        spring.append(np.zeros(m))
        amplitude.append(np.full(m, repulsion))
        i, j = np.concatenate(first), np.concatenate(second)
        self.R = np.concatenate(vectors)
        self.k = np.concatenate(spring)
        self.A = np.concatenate(amplitude)
        self.rest = np.linalg.norm(self.R, axis=1)
        nb = len(i)
        rows = np.arange(3 * nb).reshape(nb, 3)
        axis = np.arange(3)
        cols_j = 3 * j[:, None] + axis
        cols_i = 3 * i[:, None] + axis
        data = np.concatenate([np.ones(3 * nb), -np.ones(3 * nb)])
        r = np.concatenate([rows.ravel(), rows.ravel()])
        c = np.concatenate([cols_j.ravel(), cols_i.ravel()])
        move = sp.coo_matrix((data, (r, c)),
                             shape=(3 * nb, 3 * (self.n_host + 1)))
        stretch = np.einsum('vab,nb->nav', STRAIN_BASIS, self.R)
        stretch = sp.csr_matrix(stretch.reshape(3 * nb, 6))
        self.B = sp.hstack([move, stretch]).tocsr()
        self.size = self.B.shape[1]

    def evaluate(self, x, hessian=True):
        d = self.R + (self.B @ x).reshape(-1, 3)
        r = np.linalg.norm(d, axis=1)
        e = d / r[:, None]
        rep = self.A * np.exp(-r / DECAY)
        energy = np.sum(0.5 * self.k * (r - self.rest)**2 + rep)
        slope = self.k * (r - self.rest) - rep / DECAY
        gradient = self.B.T @ (slope[:, None] * e).ravel()
        if not hessian:
            return energy, gradient
        curve = self.k + rep / DECAY**2
        ee = e[:, :, None] * e[:, None, :]
        blocks = (curve[:, None, None] * ee
                  + (slope / r)[:, None, None] * (np.eye(3) - ee))
        nb = len(r)
        K = sp.bsr_matrix((blocks, np.arange(nb), np.arange(nb + 1)),
                          shape=(3 * nb, 3 * nb))
        return energy, gradient, (self.B.T @ K @ self.B).toarray()

    def free(self, relax_cell):
        # Host atom 0 is held to remove rigid translation.
        return slice(3, self.size if relax_cell else self.size - 6)

    def stationary(self, x, relax_cell):
        x, f = x.copy(), self.free(relax_cell)
        for _ in range(30):
            energy, g = self.evaluate(x, hessian=False)
            if np.max(np.abs(g[f])) < 1e-12:
                return energy, x, -g[-6:]
            H = self.evaluate(x)[2]
            x[f] -= la.solve(H[f, f], g[f])
        raise AssertionError("Newton search did not converge")

    def negative_modes(self, x, relax_cell):
        f = self.free(relax_cell)
        return int(np.sum(la.eigvalsh(self.evaluate(x)[2][f, f]) < 0))


def half_PSP(P, C):
    return 0.5 * P @ np.linalg.solve(C, P)


def image_coefficient(P, C):
    """Image energy times volume, cubic supercell of fixed shape."""
    P3 = np.zeros((3, 3))
    C4 = np.zeros((3, 3, 3, 3))
    number = np.zeros((3, 3), int)
    for v, (p, q) in enumerate(VOIGT):
        P3[p, q] = P3[q, p] = P[v]
        number[p, q] = number[q, p] = v
    for i, j, k, l in np.ndindex(3, 3, 3, 3):
        C4[i, j, k, l] = C[number[i, j], number[k, l]]

    def response(k):
        A = np.einsum('ijkl,nj,nl->nik', C4, k, k)
        F = k @ P3
        return np.sum(F * np.linalg.solve(A, F[:, :, None])[:, :, 0], axis=1)

    z, w = np.polynomial.legendre.leggauss(32)
    phi = 2 * np.pi * np.arange(64) / 64
    zz, pp = np.meshgrid(z, phi, indexing='ij')
    s = np.sqrt(1 - zz**2)
    k = np.stack([s * np.cos(pp), s * np.sin(pp), zz], -1).reshape(-1, 3)
    mean = np.sum(response(k).reshape(32, 64).mean(axis=1) * w) / 2
    n = np.array(list(np.ndindex(41, 41, 41)), float) - 20
    n2 = np.sum(n**2, axis=1)
    n, n2 = n[n2 > 0], n2[n2 > 0]
    excess = response(n) - mean

    def limit(t):  # linear extrapolation of the Gaussian cutoff to zero
        return (2 * np.sum(excess * np.exp(-t * n2))
                - np.sum(excess * np.exp(-2 * t * n2)))

    assert abs(limit(0.04) - limit(0.06)) < 0.02 * mean
    return 0.5 * (mean - limit(0.04))


def cubic_stiffness(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


# ---- Host stiffness from the strained perfect lattice ----
perfect = Supercell(4, repulsion=0.0)
H = perfect.evaluate(np.zeros(perfect.size))[2]
atoms = slice(3, 3 * perfect.n_host)
cross = H[atoms, -6:]
C_host = (H[-6:, -6:] - cross.T @ la.solve(H[atoms, atoms], cross))
C_host /= perfect.volume
print("ATOMISTIC TEST MODEL (units a and k*a^2)")
print(f"C11, C12, C44 [k/a]: {C_host[0,0]:.4f} {C_host[0,1]:.4f} "
      f"{C_host[3,3]:.4f}")

# ---- Minimum and saddle, fixed and relaxed cells ----
sizes = [4, 6, 8]
fixed_barrier, difference = [], []
for L in sizes:
    cell = Supercell(L)
    start_s = np.zeros(cell.size)
    start_m = start_s.copy()
    start_m[3 * cell.n_host + 2] = 0.5
    Em, xm, Pm = cell.stationary(start_m, False)
    Es, xs, Ps = cell.stationary(start_s, False)
    Em0, xm0, _ = cell.stationary(xm, True)
    Es0, xs0, _ = cell.stationary(xs, True)
    bf, bz = Es - Em, Es0 - Em0
    h = half_PSP(Ps, C_host) - half_PSP(Pm, C_host)
    fixed_barrier.append(bf)
    difference.append(bf - bz)
    print(f"L={L}: fixed {bf:.7f}, zero-stress {bz:.7f} [k a^2]")
    print(f"  difference {bf-bz:.4e}, formula {h/cell.volume:.4e} [k a^2]")
    assert bf > 0 and bz > 0
    assert abs((bf - bz) * cell.volume / h - 1) < 0.03
    if L == 4:
        modes = [cell.negative_modes(x, r) for x, r in
                 ((xm, False), (xm0, True), (xs, False), (xs0, True))]
        assert modes == [0, 0, 1, 1]
        print("negative modes (min fixed, min relaxed, saddle fixed, "
              f"saddle relaxed): {modes}")
        step, energies = 1e-4, []
        for sign in (1, -1):
            x = xs.copy()
            x[-6] = sign * step
            energies.append(cell.stationary(x, False)[0])
        P_fd = -(energies[0] - energies[1]) / (2 * step)
        assert abs(P_fd / Ps[0] - 1) < 1e-3
        print(f"saddle Pxx: stress {Ps[0]:.6f}, finite diff. {P_fd:.6f}")
    if L == 6:
        x = xs.copy()
        x[-6:] = xm0[-6:]
        E_mincell = cell.stationary(x, False)[0]
        excess_min = E_mincell - Es0
        predicted_min = half_PSP(Ps - Pm, C_host) / cell.volume
        assert abs(excess_min / predicted_min - 1) < 0.03
        print(f"L=6 minimum's cell minus zero-stress: {excess_min:.4e}, "
              f"formula {predicted_min:.4e}")

power = np.log(difference[-1] / difference[0]) / np.log((8 / 4)**3)
assert abs(power + 1) < 0.03
print(f"power of V in the difference, L=4 to 8: {power:.4f}")
bulk3 = C_host[0, 0] + 2 * C_host[0, 1]
pressure_only = (sum(Ps[:3])**2 - sum(Pm[:3])**2) / (6 * bulk3)
assert abs(pressure_only / h - 1) > 0.1
print(f"pressure-only part of the formula, L=8: {pressure_only/h:.3f}")
print("P min    xx,yy,zz [k a^2]:", np.array2string(Pm[:3], precision=5))
print("P saddle xx,yy,zz [k a^2]:", np.array2string(Ps[:3], precision=5))

# Fixed-cell barrier fitted by powers L^0, L^-3, L^-5; the tolerance
# allows for the still higher powers that three sizes cannot resolve.
table = np.array([[1.0, L**-3.0, L**-5.0] for L in sizes])
isolated, b_found, _ = np.linalg.solve(table, fixed_barrier)
b_theory = image_coefficient(Ps, C_host) - image_coefficient(Pm, C_host)
assert abs(b_found - b_theory) < 0.2 * abs(h)
print(f"image coefficient [k a^5]: atomistic {b_found:.3e}, "
      f"elastic {b_theory:.3e}")
print(f"extrapolated isolated barrier: {isolated:.7f} [k a^2]")

# ---- Closed cubic form against inversion of the stiffness matrix ----
c11, c12, c44 = 230.0, 135.0, 117.0
trial = np.array([6.0, 7.0, 13.0, 1.5, -2.0, 0.7])
dev = trial[:3] - trial[:3].mean()
closed = (trial[:3].sum()**2 / (3 * (c11 + 2 * c12))
          + dev @ dev / (c11 - c12) + trial[3:] @ trial[3:] / c44)
assert abs(closed / (2 * half_PSP(trial, cubic_stiffness(c11, c12, c44)))
           - 1) < 1e-12

# ---- Worked example: rough values for nitrogen in bcc iron ----
to_eV = 1e9 * 1e-27 / constants.e          # 1 GPa nm^3 in eV
a_nm, T = 0.287, 800.0
C = cubic_stiffness(c11, c12, c44) * to_eV  # eV/nm^3
Pm = np.array([6.0, 6.0, 13.0, 0, 0, 0])
Ps = np.array([9.0, 6.0, 9.0, 0, 0, 0])
hm, hs = half_PSP(Pm, C), half_PSP(Ps, C)
h = hs - hm
print("EXAMPLE: N in bcc Fe, rough round inputs")
print(f"a = {a_nm} nm; C11, C12, C44 = {c11}, {c12}, {c44} GPa")
print("P min, P saddle (xx,yy,zz) [eV]:", Pm[:3], Ps[:3])
print(f"1 GPa nm^3 = {to_eV:.4f} eV")
print(f"P:S:P/2 min, saddle, difference [eV nm^3]: "
      f"{hm:.5f} {hs:.5f} {h:.5f}")
for n in (2, 3, 4, 5):
    V = (n * a_nm)**3
    print(f"{n}^3 cell, {2*n**3} Fe, V={V:.4f} nm^3: "
          f"fixed - zero-stress = {1000*h/V:.2f} meV")
V = (3 * a_nm)**3
strain_m = np.linalg.solve(C, Pm) / V
strain_s = np.linalg.solve(C, Ps) / V
print("3^3 strain at min    [%]:", np.round(100 * strain_m[:3], 3))
print("3^3 strain at saddle [%]:", np.round(100 * strain_s[:3], 3))
b = image_coefficient(Ps, C) - image_coefficient(Pm, C)
third = half_PSP(Ps - Pm, C)
print("3^3 estimated barrier error against isolated defect [meV]:")
print(f"  fixed cell       {1000*b/V:.2f}")
print(f"  zero stress      {1000*(b-h)/V:.2f}")
print(f"  minimum's cell   {1000*(b-h+third)/V:.2f}")
print(f"3^3 minimum's cell - zero-stress: {1000*third/V:.2f} meV")
kT = constants.k * T / constants.e
print(f"Boltzmann factor of the barrier gap, no prefactors, {T:.0f} K: "
      f"{np.exp(abs(h)/V/kT):.3f}")

# ---- Sizes of neglected effects in the 3^3 cell ----
largest = np.max(np.abs(strain_m))
cubic_term = V / 6 * 10 * C[0, 0] * largest**3
local_term = 0.5 * C[0, 0] * a_nm**3 * largest**2
soft = 0.1 * (c11 - c12)   # lowers C11-C12 by 10 % at fixed bulk modulus
C_soft = cubic_stiffness(c11 - 2 * soft / 3, c12 + soft / 3, c44) * to_eV
change_C = half_PSP(Ps, C_soft) - half_PSP(Pm, C_soft) - h
P_error = Pm + np.array([0, 0, 0.5, 0, 0, 0])
change_P = hs - half_PSP(P_error, C) - h
mismatch = -np.sum((Ps - Pm)[:3]) * 1e-3
print("3^3 neglected effects [meV]:")
print(f"  cubic elasticity, |C111|=10*C11: {1000*cubic_term:.2f}")
print(f"  defect stiffness C11*a^3:        {1000*local_term:.2f}")
print(f"  C11-C12 lower by 10 %:           {1000*change_C/V:.2f}")
print(f"  Pzz(min) larger by 0.5 eV:       {1000*change_P/V:.2f}")
print(f"  lattice constant 0.1 % too big:  {1000*mismatch:.2f}")
print("PASS")
```

Running it gives:

```
ATOMISTIC TEST MODEL (units a and k*a^2)
C11, C12, C44 [k/a]: 2.0000 0.5000 0.5000
L=4: fixed 0.0102468, zero-stress 0.0102274 [k a^2]
  difference 1.9445e-05, formula 1.9498e-05 [k a^2]
negative modes (min fixed, min relaxed, saddle fixed, saddle relaxed): [0, 0, 1, 1]
saddle Pxx: stress 0.061575, finite diff. 0.061575
L=6: fixed 0.0102298, zero-stress 0.0102241 [k a^2]
  difference 5.7434e-06, formula 5.7480e-06 [k a^2]
L=6 minimum's cell minus zero-stress: 3.9030e-06, formula 3.9070e-06
L=8: fixed 0.0102255, zero-stress 0.0102231 [k a^2]
  difference 2.4210e-06, formula 2.4218e-06 [k a^2]
power of V in the difference, L=4 to 8: -1.0019
pressure-only part of the formula, L=8: 0.402
P min    xx,yy,zz [k a^2]: [0.02794 0.02794 0.02794]
P saddle xx,yy,zz [k a^2]: [0.06141 0.06141 0.00363]
image coefficient [k a^5]: atomistic 1.637e-03, elastic 1.686e-03
extrapolated isolated barrier: 0.0102224 [k a^2]
EXAMPLE: N in bcc Fe, rough round inputs
a = 0.287 nm; C11, C12, C44 = 230.0, 135.0, 117.0 GPa
P min, P saddle (xx,yy,zz) [eV]: [ 6.  6. 13.] [9. 6. 9.]
1 GPa nm^3 = 6.2415 eV
P:S:P/2 min, saddle, difference [eV nm^3]: 0.06092 0.03582 -0.02510
2^3 cell, 16 Fe, V=0.1891 nm^3: fixed - zero-stress = -132.74 meV
3^3 cell, 54 Fe, V=0.6383 nm^3: fixed - zero-stress = -39.33 meV
4^3 cell, 128 Fe, V=1.5130 nm^3: fixed - zero-stress = -16.59 meV
5^3 cell, 250 Fe, V=2.9550 nm^3: fixed - zero-stress = -8.50 meV
3^3 strain at min    [%]: [-0.198 -0.198  1.651]
3^3 strain at saddle [%]: [ 0.666 -0.127  0.666]
3^3 estimated barrier error against isolated defect [meV]:
  fixed cell       -13.87
  zero stress      25.46
  minimum's cell   58.13
3^3 minimum's cell - zero-stress: 32.67 meV
Boltzmann factor of the barrier gap, no prefactors, 800 K: 1.769
3^3 neglected effects [meV]:
  cubic elasticity, |C111|=10*C11: 6.88
  defect stiffness C11*a^3:        4.63
  C11-C12 lower by 10 %:           -3.91
  Pzz(min) larger by 0.5 eV:       -8.50
  lattice constant 0.1 % too big:  1.00
PASS
```
